# Why the Semiconductor Mass Sets the Richardson Constant: test program

```python
"""
Result under test: thermionic current from a metal into a semiconductor is
    J = A T^2 exp(-Phi/kT),   A = 4 pi e m_s k^2 / h^3,
with m_s the SEMICONDUCTOR mass, if energy and transverse wavevector are
conserved and every outgoing semiconductor state has a metal partner with
transmission one.
Symbols: m_m metal mass, m_s semiconductor mass (units of the electron mass),
Phi barrier top above the Fermi level, U barrier top above the metal band
bottom, E energy above the barrier top, k_t transverse wavevector.
Reduced units in the grid: hbar = kT = electron mass = 1.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q, hbar, h, kB, m0 = sc.e, sc.hbar, sc.h, sc.k, sc.m_e

# Inputs: rough values in the regime of a metal on lightly doped n-GaAs
m_s, m_m = 0.067, 1.0
T, phi, fermi_energy = 300.0, 0.80, 7.0          # K, eV, eV
doping_cm3, eps_r, mobility_cm2 = 1e15, 12.9, 8000.0
kane_alpha = 0.6                                 # 1/eV
satellite_gap, satellite_mass = 0.29, 1.2        # eV, summed projected mass
breakdown_MVcm = 0.4
barrier_drift = 2e-4                             # eV/K, fall of barrier

kT = kB * T / q                                  # eV
U_eV = fermi_energy + phi
U = U_eV / kT


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def richardson(mass):
    """Richardson constant in A/(m^2 K^2)."""
    return 4 * np.pi * q * mass * m0 * kB**2 / h**3


def metal_grid(mass_m, mass_s, depth, refract=True, n_t=1200, n_z=6000):
    """Sum metal electrons moving to the interface, asking of each one
    whether it may leave. Returns the mass in the Richardson constant
    and the mean energy above the barrier top in kT."""
    e_max = 25.0
    kt_max = 1.1 * np.sqrt(2 * max(mass_m, mass_s) * e_max)
    low = max(0.0, depth - e_max * max(1.0, mass_s / mass_m))
    kz_lo = np.sqrt(2 * mass_m * low)
    kz_hi = np.sqrt(2 * mass_m * (depth + e_max))
    dt, dz = kt_max / n_t, (kz_hi - kz_lo) / n_z
    kz = kz_lo + (np.arange(n_z) + 0.5) * dz
    total = energy_sum = 0.0
    for kt in (np.arange(n_t) + 0.5) * dt:
        E = (kz**2 + kt**2) / (2 * mass_m) - depth
        if refract:
            leaves = E - kt**2 / (2 * mass_s) >= 0
        else:
            leaves = kz**2 / (2 * mass_m) >= depth
        w = kt * kz[leaves] / mass_m * np.exp(-E[leaves]) * dt * dz
        total += w.sum()
        energy_sum += (w * E[leaves]).sum()
    return total, energy_sum / total


# The main claim: grid tolerance covers the jagged edge of the allowed region
grid_mass, mean_E = metal_grid(m_m, m_s, U)
grid_half, _ = metal_grid(0.5, m_s, U)
grid_light, _ = metal_grid(0.03, m_s, U)
grid_heavy_semi, _ = metal_grid(0.4, 1.2, U)
assert close(grid_mass, m_s, 0.01)
assert close(grid_half, m_s, 0.01)
assert close(grid_light, m_s, 0.01)
assert close(grid_heavy_semi, 1.2, 0.01)
assert close(mean_E, 2.0, 0.01)

# Ignoring refraction gives the metal mass instead
naive_mass, _ = metal_grid(m_m, m_s, U, refract=False)
assert close(naive_mass, m_m, 0.01)

# Missing partners in a shallow, light metal band
sh_m, sh_s, sh_U = 0.3, 1.0, 1.0
sh_cut = sh_U * sh_m / (sh_s - sh_m)
sh_loss = (1 - sh_m / sh_s) * np.exp(-sh_cut)
sh_grid, _ = metal_grid(sh_m, sh_s, sh_U)
assert close(sh_grid, sh_s * (1 - sh_loss), 0.01)


# SI constants: density and mean speed of the semiconductor gas by quadrature
def gas(phi_eV, temp):
    mass = m_s * m0
    kth = np.sqrt(2 * mass * kB * temp) / hbar
    i2 = quad(lambda x: x**2 * np.exp(-x*x), 0, 12)[0]
    i3 = quad(lambda x: x**3 * np.exp(-x*x), 0, 12)[0]
    n_top = kth**3 * i2 / np.pi**2
    speed = hbar * kth / mass * i3 / i2
    current = q * n_top * np.exp(-phi_eV * q / (kB * temp)) * speed / 4
    return n_top, speed, current


N_c, v_mean, J_gas = gas(phi, T)
A_s, A_m = richardson(m_s), richardson(m_m)
J = A_s * T**2 * np.exp(-phi / kT)
J_wrong = A_m * T**2 * np.exp(-phi / kT)
J_400 = A_s * 400**2 * np.exp(-phi * q / (kB * 400))
assert close(J_gas, J, 1e-7)
assert close(gas(phi, 400.0)[2], J_400, 1e-7)
barrier_error = kT * np.log(m_m / m_s)
assert close(A_m * T**2 * np.exp(-(phi + barrier_error) / kT), J_gas, 1e-7)

# Transverse channels at E = 2kT, counted in a square of side 1000 nm
E2 = 2 * kT
modes_s = m_s * m0 * E2 * q / (2 * np.pi * hbar**2) * 1e-18
modes_m = m_m * m0 * (E2 + U_eV) * q / (2 * np.pi * hbar**2) * 1e-18
side = 1e-6
i = np.arange(-200, 201) * 2 * np.pi / side
kinetic = hbar**2 * (i[:, None]**2 + i[None, :]**2) / (2 * m_s * m0)
counted = np.count_nonzero(kinetic <= E2 * q)
assert close(counted, modes_s * 1e6, 0.01)

# Escape cone in the metal
sin2 = m_s * E2 / (m_m * (E2 + U_eV))
theta = np.arcsin(np.sqrt(sin2))
k_metal = np.sqrt(2 * m_m * (2 + U))
theta_root = brentq(lambda a: 2 - (k_metal*np.sin(a))**2 / (2*m_s), 0, np.pi/2)
assert close(theta_root, theta, 1e-7)
assert close(modes_s / modes_m, np.sin(theta_root)**2, 1e-7)


# Reflection at an abrupt step, reduced units; continuity of psi'/m is assumed,
# and the factors depend strongly on this matching rule
def step_T(vm, vs):
    return 4 * vm * vs / (vm + vs)**2


for vm, vs in [(3.0, 0.2), (1.0, 1.0), (0.7, 2.5)]:
    r, t = np.linalg.solve([[-1.0, 1.0], [vm, vs]], [1.0, vm])
    assert close(vs * t**2 / vm, step_T(vm, vs), 1e-10)
    assert close(r**2 + step_T(vm, vs), 1.0, 1e-10)


def step_factor(mass_m):
    et, wt = np.polynomial.laguerre.laggauss(24)
    ds = 6.0 / 4000
    s = (np.arange(4000) + 0.5) * ds
    ez = s[:, None]**2
    vs = np.sqrt(2 * ez / m_s)
    vm = np.sqrt(2 * (U + ez + et * (1 - m_s / mass_m)) / mass_m)
    return float(np.sum(2*s[:, None]*ds*np.exp(-ez) * wt * step_T(vm, vs)))


R_1, R_half = step_factor(m_m), step_factor(0.5)
assert 0 < R_half < R_1 < 1

# Depletion field, image lowering, rounded barrier top
eps = eps_r * sc.epsilon_0
N_d = doping_cm3 * 1e6
V_bi = phi - kT * np.log(N_c / N_d)
field = np.sqrt(2 * q * N_d * V_bi / eps)
width = eps * field / (q * N_d)
assert close(quad(lambda s: q*N_d*width**2*(1-s)/eps, 0, 1)[0], V_bi, 1e-8)
lowering = np.sqrt(q * field / (4 * np.pi * eps))
x_top = np.sqrt(q / (16 * np.pi * eps * field))
F_nm, c_nm = field * 1e-9, q / (16 * np.pi * eps) * 1e9


def image_potential(x):
    return -F_nm * x - c_nm / x


top = minimize_scalar(lambda x: -image_potential(x), bounds=(0.1, 60),
                      method="bounded", options={"xatol": 1e-9})
assert close(top.fun, lowering, 1e-7)
assert close(top.x, x_top * 1e9, 1e-4)
omega = np.sqrt(2 * q * field / (x_top * m_s * m0))
d = 0.05
curv = (image_potential(top.x + d) + image_potential(top.x - d)
        - 2 * image_potential(top.x)) / d**2
assert close(-curv * q * 1e18 / (m_s * m0), omega**2, 1e-3)
u = hbar * omega / q / kT
top_factor = (u / 2) / np.sin(u / 2)


def top_integrand(x):
    return np.exp(-x - np.logaddexp(0.0, -2 * np.pi * x / u))


top_quad = quad(top_integrand, -30, 0)[0] + quad(top_integrand, 0, 40)[0]
assert close(top_quad, top_factor, 1e-6)

# Non-parabolic band E(1 + alpha E) = hbar^2 k^2 / 2m
a = kane_alpha * kT
kane_factor = 1 + 2 * a


def kane_flux(k):
    E = k*k / (1 + np.sqrt(1 + 2 * a * k*k))
    return k**2 * (k / (1 + 2 * a * E)) * np.exp(-E)


flat_flux = quad(lambda k: k**3 * np.exp(-k*k/2), 0, 14)[0]
assert close(quad(kane_flux, 0, 14)[0] / flat_flux, kane_factor, 1e-6)

# Degeneracy: first correction checked at a low barrier of 3kT
fermi_sum = quad(lambda x: x / (np.exp(x + 3) + 1), 0, 60)[0]
assert close(fermi_sum, np.exp(-3) * (1 - np.exp(-3) / 4), 5e-4)
degeneracy = np.exp(-phi / kT) / 4
satellite = satellite_mass / m_s * np.exp(-satellite_gap / kT)

# Scattering and the apparent constant when the barrier drifts
path = v_mean * m_s * m0 * mobility_cm2 * 1e-4 / q
layer = kT / field
drift_factor = np.exp(barrier_drift * q / kB)
temps = np.array([290.0, 310.0])
y = [np.log(gas(phi - barrier_drift*(t - T), t)[2] / t**2) for t in temps]
slope = (y[1] - y[0]) / (1/temps[1] - 1/temps[0])
apparent = np.exp(y[0] - slope / temps[0])
assert close(apparent / A_s, drift_factor, 1e-5)

print(f"semiconductor mass: {m_s:.3f} m0; metal mass: {m_m:.2f} m0")
print(f"temperature: {T:.0f} K; kT: {kT:.5f} eV")
print(f"barrier: {phi:.2f} eV; metal Fermi energy: {fermi_energy:.1f} eV")
print(f"barrier top above metal band bottom U: {U_eV:.2f} eV")
print(f"A, semiconductor mass: {A_s*1e-4:.3f} A/(cm2 K2)")
print(f"same in SI: {A_s:.4e} A/(m2 K2)")
print(f"A, metal mass (wrong here): {A_m*1e-4:.2f} A/(cm2 K2)")
print(f"J at 300 K: {J*1e-4:.3e} A/cm2 = {J:.3e} A/m2")
print(f"J with metal mass (wrong): {J_wrong*1e-4:.3e} A/cm2")
print(f"overestimate from metal mass: {m_m/m_s:.2f} times")
print(f"equivalent barrier error: {barrier_error:.4f} eV")
print(f"J at 400 K, same barrier: {J_400*1e-4:.3e} A/cm2")
print(f"grid mass, metal 1.0 m0: {grid_mass:.4f} m0")
print(f"grid mass, metal 0.5 m0: {grid_half:.4f} m0")
print(f"grid mass, metal 0.03 m0: {grid_light:.4f} m0")
print(f"grid mass, metal 0.4, semicond. 1.2: {grid_heavy_semi:.4f} m0")
print(f"grid mass without refraction: {naive_mass:.4f} m0")
print(f"grid mean excess energy: {mean_E:.3f} kT")
print(f"shallow band: metal {sh_m:.1f}, semicond. {sh_s:.1f} m0, U {sh_U:.1f} kT")
print(f"shallow band cutoff: {sh_cut:.4f} kT; lost fraction: {sh_loss:.4f}")
print(f"shallow band mass: grid {sh_grid:.4f}, formula {sh_s*(1-sh_loss):.4f} m0")
print(f"energy 2kT: {E2:.5f} eV")
print(f"semiconductor channels at 2kT: {modes_s:.5f} per nm2 and spin")
print(f"metal channels at 2kT: {modes_m:.3f} per nm2 and spin")
print(f"modes counted in 1000 nm square: {counted}")
print(f"escape angle in metal at 2kT: {np.degrees(theta):.3f} degrees")
print(f"density of states N_c: {N_c*1e-6:.3e} cm^-3")
print(f"mean speed: {v_mean*100:.3e} cm/s")
print(f"abrupt-step current factor (psi'/m continuous), metal 1.0 m0: {R_1:.3f}")
print(f"abrupt-step current factor (psi'/m continuous), metal 0.5 m0: {R_half:.3f}")
print(f"doping: {doping_cm3:.1e} cm^-3; permittivity ratio: {eps_r:.1f}")
print(f"built-in potential: {V_bi:.3f} V; depletion width: {width*1e9:.0f} nm")
print(f"maximum field: {field*1e-8:.4f} MV/cm")
print(f"rough breakdown field: {breakdown_MVcm:.1f} MV/cm")
print(f"image lowering: {lowering:.4f} eV; factor: {np.exp(lowering/kT):.3f}")
print(f"barrier top distance from metal: {x_top*1e9:.2f} nm")
print(f"barrier-top quantum hbar*omega: {hbar*omega/q:.4f} eV")
print(f"isolated parabolic top, tunnelling/reflection factor: {top_factor:.4f}")
print(f"non-parabolicity: {kane_alpha:.1f} /eV; factor: {kane_factor:.4f}")
print(f"satellites: {satellite_gap:.2f} eV up, summed mass {satellite_mass:.1f} m0")
print(f"satellite-valley added fraction: {satellite:.2e}")
print(f"degeneracy correction fraction: {degeneracy:.2e}")
print(f"mobility: {mobility_cm2:.0f} cm2/Vs; mean free path: {path*1e9:.0f} nm")
print(f"distance for a kT potential drop at the maximum field: {layer*1e9:.1f} nm")
print(f"barrier drift: {barrier_drift:.1e} eV/K")
print(f"apparent A / true A from drift: {apparent/A_s:.2f}")
print("all tests passed")
```

Output:

```
semiconductor mass: 0.067 m0; metal mass: 1.00 m0
temperature: 300 K; kT: 0.02585 eV
barrier: 0.80 eV; metal Fermi energy: 7.0 eV
barrier top above metal band bottom U: 7.80 eV
A, semiconductor mass: 8.052 A/(cm2 K2)
same in SI: 8.0516e+04 A/(m2 K2)
A, metal mass (wrong here): 120.17 A/(cm2 K2)
J at 300 K: 2.635e-08 A/cm2 = 2.635e-04 A/m2
J with metal mass (wrong): 3.932e-07 A/cm2
overestimate from metal mass: 14.93 times
equivalent barrier error: 0.0699 eV
J at 400 K, same barrier: 1.073e-04 A/cm2
grid mass, metal 1.0 m0: 0.0670 m0
grid mass, metal 0.5 m0: 0.0670 m0
grid mass, metal 0.03 m0: 0.0670 m0
grid mass, metal 0.4, semicond. 1.2: 1.1999 m0
grid mass without refraction: 1.0019 m0
grid mean excess energy: 2.001 kT
shallow band: metal 0.3, semicond. 1.0 m0, U 1.0 kT
shallow band cutoff: 0.4286 kT; lost fraction: 0.4560
shallow band mass: grid 0.5440, formula 0.5440 m0
energy 2kT: 0.05170 eV
semiconductor channels at 2kT: 0.00724 per nm2 and spin
metal channels at 2kT: 16.400 per nm2 and spin
modes counted in 1000 nm square: 7209
escape angle in metal at 2kT: 1.204 degrees
density of states N_c: 4.352e+17 cm^-3
mean speed: 4.157e+07 cm/s
abrupt-step current factor (psi'/m continuous), metal 1.0 m0: 0.513
abrupt-step current factor (psi'/m continuous), metal 0.5 m0: 0.406
doping: 1.0e+15 cm^-3; permittivity ratio: 12.9
built-in potential: 0.643 V; depletion width: 957 nm
maximum field: 0.0134 MV/cm
rough breakdown field: 0.4 MV/cm
image lowering: 0.0122 eV; factor: 1.606
barrier top distance from metal: 4.56 nm
barrier-top quantum hbar*omega: 0.0259 eV
isolated parabolic top, tunnelling/reflection factor: 1.0430
non-parabolicity: 0.6 /eV; factor: 1.0310
satellites: 0.29 eV up, summed mass 1.2 m0
satellite-valley added fraction: 2.41e-04
degeneracy correction fraction: 9.09e-15
mobility: 8000 cm2/Vs; mean free path: 127 nm
distance for a kT potential drop at the maximum field: 19.2 nm
barrier drift: 2.0e-04 eV/K
apparent A / true A from drift: 10.18
all tests passed
```
